# Fermi energy of silicon when strain empties four valleys: verification in Python

```python
# RESULT UNDER TEST
# At zero temperature and fixed density n, a bulk electron gas in g equal
# ellipsoidal valleys has the Fermi energy (from the lowest valley edge)
#     E_F(g) = hbar^2/(2 m_d) * (3 pi^2 n / g)^(2/3),
#     m_d = (m_l m_t^2)^(1/3),
# so that going from six to two occupied valleys multiplies it by 3^(2/3).
# Emptying is complete when the valley splitting D is at least E_F(2).
# Symbols: m_l, m_t = longitudinal and transverse mass (free-electron masses),
# n = density, D = energy of the four upper valleys above the two lower ones.
# Internal units: eV and nm.  Material inputs are rough values for silicon.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

H = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # hbar^2/2m_e, eV nm^2
KB = const.k / const.e                                # eV/K
m_l, m_t = 0.92, 0.19
m_d = (m_l * m_t**2) ** (1 / 3)
density_cm3 = 5e19
n = density_cm3 * 1e-21                               # nm^-3
strain_par = 0.01
xi_u = 9.0                                            # eV
c11, c12 = 166.0, 64.0                                # GPa
alpha = 0.5                                           # nonparabolicity, 1/eV
kappa = 11.7                                          # relative permittivity
thickness = 15.0                                      # nm
coulomb = const.e / (4 * np.pi * const.epsilon_0 * kappa) * 1e9  # eV nm


def fermi_formula(valleys):
    return H / m_d * (3 * np.pi**2 * n / valleys) ** (2 / 3)


ef6, ef2 = fermi_formula(6), fermi_formula(2)
ratio = ef2 / ef6

# --- Strain and valley splitting -----------------------------------------
strain_perp = -2 * c12 / c11 * strain_par


def elastic_energy(z):
    e = strain_par
    return 0.5 * c11 * (2 * e**2 + z**2) + c12 * (e**2 + 2 * e * z)


relaxed = minimize_scalar(elastic_energy, bracket=(-0.02, 0.0)).x
assert abs(relaxed / strain_perp - 1) < 1e-4
split = xi_u * (strain_par - strain_perp)
strain_needed = strain_par * ef2 / split
assert split > ef2

# --- Direct filling of discrete states in a periodic box -------------------
box = np.array([200.0, 190.0, 210.0])                 # nm
offset = np.array([0.31, 0.17, 0.43])   # valley minimum between grid points
cutoff = 0.20                           # eV above each valley's own edge


def valley_levels(long_axis):
    masses = np.full(3, m_t)
    masses[long_axis] = m_l
    parts = []
    for length, shift, mass in zip(box, offset, masses):
        top = int(np.sqrt(cutoff * mass / H) * length / (2 * np.pi)) + 2
        k = 2 * np.pi * (np.arange(-top, top + 1) + shift) / length
        parts.append(H * k**2 / mass)
    energy = (parts[0][:, None, None] + parts[1][None, :, None]
              + parts[2][None, None, :]).ravel()
    return energy[energy < cutoff]


levels = [valley_levels(axis) for axis in range(3)]
# Each listed level stands for two opposite valleys times two spins.
filled_levels = int(round(n * np.prod(box) / 4))


def fill_box(d):
    """Fermi level from the mean edge, and fraction in the upper valleys."""
    lower = levels[2] - 2 * d / 3
    upper = np.concatenate([levels[0], levels[1]]) + d / 3
    everything = np.concatenate([lower, upper])
    level = np.partition(everything, filled_levels - 1)[filled_levels - 1]
    assert level < cutoff - 2 * d / 3   # no state was lost to the cutoff
    return level, np.count_nonzero(upper <= level) / filled_levels


box6, share6 = fill_box(0.0)
box_abs, share_strained = fill_box(split)
box2 = box_abs + 2 * split / 3
assert abs(box6 / ef6 - 1) < 5e-3
assert abs(box2 / ef2 - 1) < 5e-3
assert abs(box2 / box6 / 3 ** (2 / 3) - 1) < 5e-3
assert abs(share6 - 2 / 3) < 5e-3
assert share_strained == 0
assert fill_box(0.95 * ef2)[1] > 0.005
assert fill_box(1.05 * ef2)[1] == 0


# --- Partial emptying and the Fermi level from the mean edge ---------------
def partial_fermi(d):
    def balance(e):
        return (2 * e**1.5 + 4 * max(e - d, 0.0) ** 1.5 - 6 * ef6**1.5)
    return brentq(balance, 0.0, 2 * ef2)


half_split = 0.5 * ef2
half_ef = partial_fermi(half_split)
half_share = 4 * (half_ef - half_split) ** 1.5 / (6 * ef6**1.5)
half_box, half_box_share = fill_box(half_split)
assert abs((half_box + 2 * half_split / 3) / half_ef - 1) < 5e-3
assert abs(half_box_share - half_share) < 5e-3
threshold_box = fill_box(ef2)[0]
assert abs(threshold_box - ef2 / 3) < 5e-3 * ef2
absolute_levels = [fill_box(f * ef2)[0] for f in (0, 0.5, 1.0, 1.5)]
assert all(np.diff(absolute_levels) < 0)
absolute_strained = ef2 - 2 * split / 3

# --- Temperature ----------------------------------------------------------
dos_factor = (m_d / H) ** 1.5 / (2 * np.pi**2)  # one valley, both spins
root_energy = np.linspace(0, np.sqrt(1.5), 30001)


def thermal_valley(mu, temperature):
    occupation = expit((mu - root_energy**2) / (KB * temperature))
    return dos_factor * trapezoid(2 * root_energy**2 * occupation, root_energy)


def thermal_state(d, temperature):
    def excess(mu):
        return (2 * thermal_valley(mu, temperature)
                + 4 * thermal_valley(mu - d, temperature) - n)
    mu = brentq(excess, -0.4, 0.5)
    return mu, 4 * thermal_valley(mu - d, temperature) / n


cold6, _ = thermal_state(0.0, 4.0)
cold2, cold_share = thermal_state(split, 4.0)
warm6, _ = thermal_state(0.0, 300.0)
warm2, warm_share = thermal_state(split, 300.0)
assert abs(cold6 / ef6 - 1) < 1e-3 and abs(cold2 / ef2 - 1) < 1e-3


# --- Nonparabolic bands: E(1 + alpha E) replaces E in the valley energy ----
def nonparabolic(parabolic_energy):
    return (np.sqrt(1 + 4 * alpha * parabolic_energy) - 1) / (2 * alpha)


np6, np2 = nonparabolic(ef6), nonparabolic(ef2)
for valleys, top in ((6, np6), (2, np2)):
    integral = quad(lambda e: np.sqrt(e * (1 + alpha * e))
                    * (1 + 2 * alpha * e), 0, top)[0]
    assert abs(valleys * dos_factor * integral / n - 1) < 1e-6


# --- Finite layer with hard walls, energies from the bulk lower edge -------
def film_fermi(width, d):
    index = np.arange(1, 6001)

    def sheet(e, mass_normal, mass_plane):
        bottoms = H * (np.pi * index / width) ** 2 / mass_normal
        return mass_plane / (2 * np.pi * H) * np.maximum(e - bottoms, 0).sum()

    def excess(e):
        return (2 * sheet(e, m_l, m_t)
                + 4 * sheet(e - d, m_t, np.sqrt(m_l * m_t)) - n * width)
    return brentq(excess, 0.0, 0.8)


assert abs(film_fermi(3000.0, 0.0) / ef6 - 1) < 5e-3
assert abs(film_fermi(3000.0, split) / ef2 - 1) < 5e-3
film6, film2 = film_fermi(thickness, 0.0), film_fermi(thickness, split)


# --- Exchange and donor potential: Thomas-Fermi screening, isotropic mass ---
def exchange_widening(kf, qs):
    """Exchange energy at the Fermi wavevector minus that at the edge."""
    def at_fermi(k):
        return k / (2 * kf) * np.log(((kf + k)**2 + qs**2)
                                     / ((kf - k)**2 + qs**2))
    surface = -coulomb / np.pi * quad(at_fermi, 0, kf, limit=200)[0]
    centre = -coulomb / np.pi * quad(
        lambda k: 2 * k**2 / (k**2 + qs**2), 0, kf, limit=200)[0]
    return surface - centre


def screening(ef):
    return np.sqrt(4 * np.pi * coulomb * 1.5 * n / ef)


def donor_rms(qs):
    variance = n * quad(lambda r: 4 * np.pi * coulomb**2
                        * np.exp(-2 * qs * r), 0, np.inf)[0]
    return np.sqrt(variance)


kf6, kf2 = [(3 * np.pi**2 * n / g) ** (1 / 3) for g in (6, 2)]
qs6, qs2 = screening(ef6), screening(ef2)
# Without screening the widening has the known value coulomb * k_F / pi.
assert abs(exchange_widening(kf2, 1e-5) / (coulomb * kf2 / np.pi) - 1) < 1e-3
# The screening wavevector must follow from the slope of density with energy.
step = 1e-5
slope = 2 * dos_factor * (2 / 3) * ((ef2 + step)**1.5
                                    - (ef2 - step)**1.5) / (2 * step)
assert abs(np.sqrt(4 * np.pi * coulomb * slope) / qs2 - 1) < 1e-5
ex6, ex2 = exchange_widening(kf6, qs6), exchange_widening(kf2, qs2)
rms6, rms2 = donor_rms(qs6), donor_rms(qs2)


def show(label, value, unit="", digits=2):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print("INPUTS (rough silicon values)")
print(f"electron density: {density_cm3:.1e} cm^-3")
show("longitudinal mass", m_l, "free-electron masses")
show("transverse mass", m_t, "free-electron masses")
show("in-plane tensile strain", 100 * strain_par, "%")
show("shear deformation potential", xi_u, "eV", 1)
show("elastic constant C11", c11, "GPa", 0)
show("elastic constant C12", c12, "GPa", 0)
print("IDEAL GAS AT ZERO TEMPERATURE")
show("density-of-states mass per valley", m_d, "free-electron masses", 4)
show("Fermi wavevector, six valleys, isotropic mass", kf6, "nm^-1", 3)
show("Fermi wavevector, two valleys, isotropic mass", kf2, "nm^-1", 3)
show("Fermi energy, six valleys", 1e3 * ef6, "meV")
show("Fermi energy, two valleys", 1e3 * ef2, "meV")
show("ratio from formula", ratio, "", 4)
show("box filling, six valleys", 1e3 * box6, "meV")
show("box filling, strained", 1e3 * box2, "meV")
show("ratio from box filling", box2 / box6, "", 4)
show("strain normal to layer", 100 * strain_perp, "%", 3)
show("valley splitting", 1e3 * split, "meV")
show("in-plane strain needed to empty four valleys", 100 * strain_needed, "%", 3)
show("strained Fermi level from mean edge", 1e3 * absolute_strained, "meV")
show("Fermi level from mean edge at threshold", 1e3 * ef2 / 3, "meV")
show("half-threshold splitting", 1e3 * half_split, "meV")
show("Fermi energy at half threshold", 1e3 * half_ef, "meV")
show("upper-valley share at half threshold", 100 * half_share, "%")
print("EFFECTS LEFT OUT OF THE IDEAL GAS")
show("4 K chemical potential ratio", cold2 / cold6, "", 4)
show("300 K chemical potential, unstrained", 1e3 * warm6, "meV")
show("300 K chemical potential, strained", 1e3 * warm2, "meV")
show("300 K share in upper valleys, strained", 100 * warm_share, "%")
show("nonparabolicity parameter (rough)", alpha, "eV^-1", 1)
show("nonparabolic Fermi energy, six valleys", 1e3 * np6, "meV")
show("nonparabolic Fermi energy, two valleys", 1e3 * np2, "meV")
show("nonparabolic ratio", np2 / np6, "", 3)
show("layer thickness (rough)", thickness, "nm", 0)
show("finite-layer Fermi energy, unstrained", 1e3 * film6, "meV")
show("finite-layer Fermi energy, strained", 1e3 * film2, "meV")
show("finite-layer ratio", film2 / film6, "", 3)
show("relative permittivity (rough)", kappa, "", 1)
show("Thomas-Fermi exchange widening, six valleys", 1e3 * ex6, "meV")
show("Thomas-Fermi exchange widening, two valleys", 1e3 * ex2, "meV")
show("ratio with exchange widening", (ef2 + ex2) / (ef6 + ex6), "", 3)
show("Thomas-Fermi donor potential rms at a point, six valleys", 1e3 * rms6, "meV", 0)
show("Thomas-Fermi donor potential rms at a point, two valleys", 1e3 * rms2, "meV", 0)
print("finished without a failed check")
```

Printed output:

```
INPUTS (rough silicon values)
electron density: 5.0e+19 cm^-3
longitudinal mass: 0.92 free-electron masses
transverse mass: 0.19 free-electron masses
in-plane tensile strain: 1.00 %
shear deformation potential: 9.0 eV
elastic constant C11: 166 GPa
elastic constant C12: 64 GPa
IDEAL GAS AT ZERO TEMPERATURE
density-of-states mass per valley: 0.3214 free-electron masses
Fermi wavevector, six valleys, isotropic mass: 0.627 nm^-1
Fermi wavevector, two valleys, isotropic mass: 0.905 nm^-1
Fermi energy, six valleys: 46.63 meV
Fermi energy, two valleys: 96.99 meV
ratio from formula: 2.0801
box filling, six valleys: 46.62 meV
box filling, strained: 97.00 meV
ratio from box filling: 2.0809
strain normal to layer: -0.771 %
valley splitting: 159.40 meV
in-plane strain needed to empty four valleys: 0.608 %
strained Fermi level from mean edge: -9.27 meV
Fermi level from mean edge at threshold: 32.33 meV
half-threshold splitting: 48.50 meV
Fermi energy at half threshold: 76.14 meV
upper-valley share at half threshold: 30.44 %
EFFECTS LEFT OUT OF THE IDEAL GAS
4 K chemical potential ratio: 2.0802
300 K chemical potential, unstrained: 31.76 meV
300 K chemical potential, strained: 88.95 meV
300 K share in upper valleys, strained: 2.34 %
nonparabolicity parameter (rough): 0.5 eV^-1
nonparabolic Fermi energy, six valleys: 45.59 meV
nonparabolic Fermi energy, two valleys: 92.69 meV
nonparabolic ratio: 2.033
layer thickness (rough): 15 nm
finite-layer Fermi energy, unstrained: 55.50 meV
finite-layer Fermi energy, strained: 103.83 meV
finite-layer ratio: 1.871
relative permittivity (rough): 11.7
Thomas-Fermi exchange widening, six valleys: 0.27 meV
Thomas-Fermi exchange widening, two valleys: 3.16 meV
ratio with exchange widening: 2.135
Thomas-Fermi donor potential rms at a point, six valleys: 55 meV
Thomas-Fermi donor potential rms at a point, two valleys: 66 meV
finished without a failed check
```
